**Improper ferroelectric films and the electrostatic critical thickness**

The program tests the claim that a uniform film whose polarization P is driven by the cube of a primary distortion q keeps both at every thickness, provided the distortion is unstable by itself (a < 0) and the polar phase angle is preferred. Here a is the quadratic coefficient of q, and kappa is the stiffness that imperfect screening adds to P. The program asserts that the formula for kappa agrees with a numerical Poisson solution for a film between Thomas–Fermi electrodes. It asserts by symbolic expansion that a coupling qⁿP first brings kappa in at order q²ⁿ for n = 1, 2 and 3, and it compares the reduced equations with direct minimization over amplitude, phase and polarization. Further assertions cover the critical thickness of a proper ferroelectric, two counterexamples in which an improper film does have an electrostatic threshold, and the threshold set by clamped surfaces. For round parameters in the regime of YMnO₃, the output shows a uniform 2 nm film keeping 5.16 of the bulk 5.63 µC/cm², while a proper film with the same bulk polarization and a chosen weak instability loses it below 5.4 nm. Clamping the distortion at both faces lowers the mean polarization at 2 nm to 3.97 µC/cm², a larger loss than depolarization causes.

## Program and output

```python
"""
Result under test: a film whose polarization P is driven by the cube of a
primary distortion q has no electrostatic critical thickness, provided the
distortion is unstable by itself (a < 0) and the polar phase angle is preferred.

Energy density (J/cm3), q = amplitude / 0.1 nm, phi = phase of the distortion:
  f = a q^2/2 + b q^4/4 + (c + c6 cos 6phi) q^6/6
      - g q^3 P cos 3phi + (K0 + h q^2) P^2/2 + kappa P^2/2
kappa(d) = depolarization stiffness of a film of thickness d, shorted electrodes.
Units: P in uC/cm2, fields in MV/cm, lengths in nm, stiffness in
(MV/cm)/(uC/cm2); 1 MV/cm * 1 uC/cm2 = 1 J/cm3; 1 MV/cm * 1 nm = 0.1 V.
Material parameters are round numbers in the regime of hexagonal YMnO3.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, e, hbar, m_e
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar

EPS0 = epsilon_0 * 1e8 / 1e-2          # (uC/cm2)/(MV/cm)
EPS_B = 5.0                            # background permittivity of the film
ELL, EPS_M = 0.10, 4.0                 # electrode screening length, permittivity
LAM = ELL / EPS_M                      # effective screening length
S_LEN = 2 * LAM * EPS_B
KMAX = 1 / (EPS0 * EPS_B)              # open-circuit stiffness
MODEL = dict(a=-1100.0, b=1400.0, c=60.0, c6=50.0, g=20.0, K0=0.3, h=3.0)
GRAD = 70.0                            # gradient stiffness, J/cm3 nm2
T_ORDER, T_USE, GAP, BREAKDOWN = 1250.0, 300.0, 1.5, 5.0   # rough; BREAKDOWN is typical of thin or wide-gap oxides
BARRIER = GAP / 2                      # eV, mid-gap electrode level


def kappa(d):
    return KMAX * S_LEN / (d + S_LEN)


def thickness(kap):
    return S_LEN * (KMAX / kap - 1)


# ---- Electrostatics: Poisson equation with Thomas-Fermi electrodes ----
def poisson_stack(P, d, step=0.005, metal=2.0):
    nm, nf = round(metal / step), round(d / step)
    film = np.zeros(2 * nm + nf, dtype=bool)
    film[nm:nm + nf] = True
    eps = EPS0 * np.where(film, EPS_B, EPS_M)
    pol = np.where(film, P, 0.0)
    screen = np.where(film, 0.0, EPS0 * EPS_M / ELL**2) * step / 2
    mass = screen[:-1] + screen[1:]
    bands = np.zeros((3, len(mass)))
    bands[0, 1:] = -eps[1:-1] / step
    bands[1] = (eps[:-1] + eps[1:]) / step + mass
    bands[2, :-1] = -eps[1:-1] / step
    inner = solve_banded((1, 1), bands, pol[:-1] - pol[1:])
    pot = np.concatenate(([0.0], inner, [0.0]))
    field = -(pot[nm + nf] - pot[nm]) / d
    energy = np.sum(eps * np.diff(pot)**2) / (2 * step) + np.sum(mass * inner**2) / 2
    return field, energy


for d in (1.0, 4.0):
    field, energy = poisson_stack(5.0, d)
    assert abs(field / (-kappa(d) * 5.0) - 1) < 2e-3      # grid error ~ (step/ELL)^2
    assert abs(energy / (kappa(d) * 25.0 * d / 2) - 1) < 2e-3
poisson_field_2nm = poisson_stack(1.0, 2.0)[0]

# ---- Order at which depolarization enters for coupling q^n P ----
q, P, a, b, C, g, K, h, k = sp.symbols('q P a b C g K h kappa', positive=True)
for n in (1, 2, 3):
    f = a*q**2/2 + b*q**4/4 + C*q**6/6 - g*q**n*P + (K + k + h*q**2)*P**2/2
    f_min = f.subs(P, sp.solve(sp.diff(f, P), P)[0])
    ser = sp.expand(sp.series(sp.together(f_min), q, 0, 8).removeO())
    coef = [sp.simplify(ser.coeff(q, 2*j)) for j in (1, 2, 3)]
    depends = [sp.simplify(sp.diff(x, k)) != 0 for x in coef]
    assert depends.index(True) + 1 == n
    if n == 1:
        assert sp.simplify(coef[0] - (a - g**2/(K + k))/2) == 0
    if n == 3:
        assert sp.simplify(coef[2] - C/6 + g**2/(2*(K + k))) == 0


# ---- Unreduced minimization and reduced formulas ----
def full_minimum(kap, m):
    def energy(x):
        z = complex(x[0], x[1])
        q2, z3, pol = abs(z)**2, z**3, 5 * x[2]
        return (m['a']*q2/2 + m['b']*q2**2/4 + m['c']*q2**3/6
                + m['c6']*(z3**2).real/6 - m['g']*z3.real*pol
                + (m['K0'] + m['h']*q2 + kap)*pol**2/2) / 1000
    runs = []
    for angle in (0.1, 0.45):
        start = [np.cos(angle), np.sin(angle), 0.6]
        runs.append(minimize(energy, start, method='BFGS', options=dict(gtol=1e-7)))
    best = min(runs, key=lambda r: r.fun)
    return np.hypot(best.x[0], best.x[1]), abs(5 * best.x[2]), 1000 * best.fun


def branch_energy(amp, kap, m, polar=True):
    u = amp**2
    base = m['a']*u/2 + m['b']*u**2/4
    if not polar:
        return base + (m['c'] - m['c6'])*u**3/6
    stiff = m['K0'] + kap + m['h']*u
    return base + (m['c'] + m['c6'])*u**3/6 - m['g']**2*u**3/(2*stiff)


def polar_state(kap, m):
    k0 = m['K0'] + kap

    def slope(u):
        return (m['a'] + m['b']*u + (m['c'] + m['c6'])*u**2
                - m['g']**2*u**2*(3*k0 + 2*m['h']*u)/(k0 + m['h']*u)**2)
    u = brentq(slope, 1e-9, 3.0, xtol=1e-13)
    return np.sqrt(u), m['g']*u**1.5/(k0 + m['h']*u)


for kap in (0.0, kappa(2.0), kappa(1.0), KMAX):
    q_full, p_full, f_full = full_minimum(kap, MODEL)
    q_red, p_red = polar_state(kap, MODEL)
    assert abs(q_full - q_red) < 1e-4 and abs(p_full - p_red) < 1e-3
    assert abs(f_full - branch_energy(q_red, kap, MODEL)) < 1e-3
pol_curve = [polar_state(x, MODEL)[1] for x in np.linspace(0, KMAX, 40)]
assert np.all(np.diff(pol_curve) < 0) and pol_curve[-1] > 0

# Uniform film: the onset of order stays at a = 0 with and without depolarization
amps = np.arange(0.001, 1.6, 0.001)
for kap in (0.0, KMAX):
    for a_test in (-1.0, 1.0):
        m = dict(MODEL, a=a_test)
        low = min(branch_energy(amps, kap, m, pl).min() for pl in (True, False))
        assert (low < 0) == (a_test < 0)


def branch_min(kap, m, polar):
    r = minimize_scalar(lambda x: branch_energy(x, kap, m, polar),
                        bounds=(0.3, 1.6), method='bounded', options=dict(xatol=1e-9))
    return r.x, r.fun


# Polar phase angle is preferred up to the open-circuit limit
q_nonpolar = branch_min(0.0, MODEL, False)[0]
stiff_needed = MODEL['K0'] + MODEL['h']*q_nonpolar**2 + KMAX
stiff_limit = 3*MODEL['g']**2/(2*MODEL['c6'])
assert stiff_needed < stiff_limit

# Counterexample 1: order at a > 0 that exists only through the coupling
DRIVEN = dict(MODEL, a=20.0, b=110.0)
kap_driven = brentq(lambda x: branch_min(x, DRIVEN, True)[1], 0.0, KMAX)
d_driven = thickness(kap_driven)
assert full_minimum(kappa(5 * d_driven), DRIVEN)[2] < -0.1
assert full_minimum(kappa(0.3 * d_driven), DRIVEN)[2] > -1e-4

# Counterexample 2: strong anisotropy towards the nonpolar phase angle
ANISO = dict(MODEL, c=220.0, c6=210.0)
kap_aniso = brentq(lambda x: branch_min(x, ANISO, True)[1]
                   - branch_min(x, ANISO, False)[1], 0.0, KMAX)
d_aniso = thickness(kap_aniso)
q_a, p_a, _ = full_minimum(kappa(0.5 * d_aniso), ANISO)
assert q_a > 0.5 and p_a < 0.01
assert full_minimum(kappa(3 * d_aniso), ANISO)[1] > 1.0

# ---- Proper ferroelectric with the same bulk polarization ----
q_bulk, p_bulk = polar_state(0.0, MODEL)
f_bulk = branch_energy(q_bulk, 0.0, MODEL)
ALPHA = -0.1
BETA = -ALPHA / p_bulk**2


def proper_pol(d):
    r = minimize_scalar(lambda x: (ALPHA + kappa(d))*x**2/2 + BETA*x**4/4,
                        bounds=(0, 15), method='bounded', options=dict(xatol=1e-8))
    return r.x


d_proper = S_LEN * (KMAX / abs(ALPHA) - 1)
lo, hi = 0.5, 50.0
for _ in range(40):
    mid = (lo + hi) / 2
    lo, hi = (lo, mid) if proper_pol(mid) > 0.05 else (mid, hi)
assert abs(hi / d_proper - 1) < 2e-3     # finite detection level of 0.05 uC/cm2


# ---- Surfaces that clamp the distortion: nonuniform q(z), P(z) ----
def clamped_film(d, s_len, n=60):
    m, dz = MODEL, d / n

    def energy(x):
        stiff = m['K0'] + m['h']*x**2 + KMAX
        r, w = m['g']*x**3/stiff, KMAX/stiff/(d + s_len)
        total = r.sum()*dz/(1 - w.sum()*dz)
        pol = r + w*total
        c_sum = m['c'] + m['c6']
        val = dz*np.sum(m['a']*x**2/2 + m['b']*x**4/4 + c_sum*x**6/6
                        - m['g']*x**3*pol + (m['K0'] + m['h']*x**2)*pol**2/2)
        val += KMAX/2*(dz*np.sum(pol**2) - (dz*pol.sum())**2/(d + s_len))
        dx = np.diff(x)
        val += GRAD*(np.sum(dx**2)/2 + x[0]**2 + x[-1]**2)/dz
        gr = dz*(m['a']*x + m['b']*x**3 + c_sum*x**5
                 - 3*m['g']*x**2*pol + m['h']*x*pol**2)
        gr[1:] += GRAD*dx/dz
        gr[:-1] -= GRAD*dx/dz
        gr[0] += 2*GRAD*x[0]/dz
        gr[-1] += 2*GRAD*x[-1]/dz
        return val, gr, pol
    start = 0.5*np.sin(np.pi*(np.arange(n) + 0.5)/n)
    r = minimize(lambda x: energy(x)[:2], start, jac=True, method='L-BFGS-B',
                 options=dict(ftol=1e-14, gtol=1e-7, maxiter=5000, maxfun=8000))
    return np.max(np.abs(r.x)), np.mean(energy(r.x)[2])


d_clamp = np.pi * np.sqrt(GRAD / abs(MODEL['a']))


def softest(d, n=200):
    dz = d / n
    diag = np.full(n, MODEL['a'] + 2*GRAD/dz**2)
    diag[[0, -1]] += GRAD/dz**2
    return eigh_tridiagonal(diag, np.full(n - 1, -GRAD/dz**2), eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


assert abs(brentq(softest, 0.3, 3.0) / d_clamp - 1) < 1e-3
for s_len in (S_LEN, 100 * S_LEN):       # good and very poor screening
    assert clamped_film(0.9 * d_clamp, s_len)[0] < 1e-3
    assert clamped_film(1.15 * d_clamp, s_len)[0] > 0.1

# ---- Worked example ----
print("INPUTS (round or rough values)")
print(f"a, b, c, c6 = {MODEL['a']:.0f}, {MODEL['b']:.0f}, {MODEL['c']:.0f}, "
      f"{MODEL['c6']:.0f} J/cm3")
print(f"g = {MODEL['g']:.0f} MV/cm; K0, h = {MODEL['K0']}, {MODEL['h']} (MV/cm)/(uC/cm2)")
print(f"film background permittivity = {EPS_B}")
print(f"electrode: ell = {ELL} nm, eps_m = {EPS_M}, lambda = {LAM:.3f} nm")
print(f"s = {S_LEN:.3f} nm; open-circuit kappa = {KMAX:.3f} (MV/cm)/(uC/cm2)")
print(f"Poisson check, d = 2 nm: -E/P = {-poisson_field_2nm:.4f}, "
      f"formula {kappa(2.0):.4f} (MV/cm)/(uC/cm2)")
print("IMPROPER FILM, uniform")
print(f"bulk: q = {q_bulk:.4f}, P = {p_bulk:.3f} uC/cm2, f = {f_bulk:.1f} J/cm3")
for d in (1.0, 2.0, 4.0, 10.0):
    kap = kappa(d)
    qd, pd = polar_state(kap, MODEL)
    print(f"d = {d:4.1f} nm: kappa = {kap:.4f} (MV/cm)/(uC/cm2), q = {qd:.4f}")
    print(f"   P = {pd:.3f}, D = {pd*d/(d + S_LEN):.3f} uC/cm2, "
          f"|E| = {kap*pd:.3f} MV/cm, drop = {0.1*kap*pd*d:.3f} V")
q_open, p_open = polar_state(KMAX, MODEL)
print(f"open circuit: q = {q_open:.4f}, P = {p_open:.3f} uC/cm2, "
      f"|E| = {KMAX*p_open:.2f} MV/cm")
print(f"polar angle: stiffness {stiff_needed:.2f} < limit {stiff_limit:.2f} "
      "(MV/cm)/(uC/cm2)")
print("PROPER FILM, same bulk P")
print(f"alpha = {ALPHA} (MV/cm)/(uC/cm2); critical thickness = {d_proper:.2f} nm")
print(f"P at 4 nm = {proper_pol(4.0):.3f}, at 10 nm = {proper_pol(10.0):.3f} uC/cm2")
print("COUNTEREXAMPLES with an electrostatic critical thickness")
print(f"a = {DRIVEN['a']:.0f}, b = {DRIVEN['b']:.0f} J/cm3: kappa_c = {kap_driven:.3f} "
      f"(MV/cm)/(uC/cm2), d_c = {d_driven:.2f} nm")
print(f"c = {ANISO['c']:.0f}, c6 = {ANISO['c6']:.0f} J/cm3: kappa_c = {kap_aniso:.3f} "
      f"(MV/cm)/(uC/cm2), d_c = {d_aniso:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"clamped faces: S = {GRAD:.0f} J/cm3 nm2, critical thickness = {d_clamp:.3f} nm")
for d in (1.0, 2.0, 4.0, 10.0):
    qc, pc = clamped_film(d, S_LEN)
    print(f"   d = {d:4.1f} nm: largest q = {qc:.3f}, mean P = {pc:.3f} uC/cm2")
warm = dict(MODEL, a=MODEL['a']*(1 - T_USE/T_ORDER))
print(f"temperature: a({T_USE:.0f} K) = {warm['a']:.0f} J/cm3 for onset {T_ORDER:.0f} K")
print(f"   P at {T_USE:.0f} K: bulk {polar_state(0.0, warm)[1]:.3f}, "
      f"uniform 2 nm film {polar_state(kappa(2.0), warm)[1]:.3f} uC/cm2")
p1, p2 = polar_state(kappa(1.0), MODEL)[1], polar_state(kappa(2.0), MODEL)[1]
print(f"uniform-film field / breakdown field of thin or wide-gap oxides ({BREAKDOWN} MV/cm): 1 nm {kappa(1.0)*p1/BREAKDOWN:.2f}, "
      f"2 nm {kappa(2.0)*p2/BREAKDOWN:.2f}, open {KMAX*p_open/BREAKDOWN:.2f}")
print(f"largest shorted drop (thick film) = {0.1*2*LAM*p_bulk/EPS0:.3f} V; "
      f"rough gap = {GAP} eV")
print(f"open-circuit drop reaches the gap at d = {GAP/(0.1*KMAX*p_open):.2f} nm")
decay = np.sqrt(2*m_e*BARRIER*e)/hbar*1e-9
print(f"tunnelling factor, barrier {BARRIER} eV: 1 nm {np.exp(-2*decay):.1e}, "
      f"2 nm {np.exp(-4*decay):.1e}")
print(f"depolarization energy per area, 2 nm = {kappa(2.0)*p2**2*2.0/2:.2f} mJ/m2")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (round or rough values)
a, b, c, c6 = -1100, 1400, 60, 50 J/cm3
g = 20 MV/cm; K0, h = 0.3, 3.0 (MV/cm)/(uC/cm2)
film background permittivity = 5.0
electrode: ell = 0.1 nm, eps_m = 4.0, lambda = 0.025 nm
s = 0.250 nm; open-circuit kappa = 2.259 (MV/cm)/(uC/cm2)
Poisson check, d = 2 nm: -E/P = 0.2509, formula 0.2510 (MV/cm)/(uC/cm2)
IMPROPER FILM, uniform
bulk: q = 0.9398, P = 5.628 uC/cm2, f = -246.8 J/cm3
d =  1.0 nm: kappa = 0.4518 (MV/cm)/(uC/cm2), q = 0.9323
   P = 4.825, D = 3.860 uC/cm2, |E| = 2.180 MV/cm, drop = 0.218 V
d =  2.0 nm: kappa = 0.2510 (MV/cm)/(uC/cm2), q = 0.9356
   P = 5.155, D = 4.583 uC/cm2, |E| = 1.294 MV/cm, drop = 0.259 V
d =  4.0 nm: kappa = 0.1329 (MV/cm)/(uC/cm2), q = 0.9375
   P = 5.369, D = 5.053 uC/cm2, |E| = 0.713 MV/cm, drop = 0.285 V
d = 10.0 nm: kappa = 0.0551 (MV/cm)/(uC/cm2), q = 0.9389
   P = 5.518, D = 5.383 uC/cm2, |E| = 0.304 MV/cm, drop = 0.304 V
open circuit: q = 0.9107, P = 2.993 uC/cm2, |E| = 6.76 MV/cm
polar angle: stiffness 4.90 < limit 12.00 (MV/cm)/(uC/cm2)
PROPER FILM, same bulk P
alpha = -0.1 (MV/cm)/(uC/cm2); critical thickness = 5.40 nm
P at 4 nm = 0.000, at 10 nm = 3.772 uC/cm2
COUNTEREXAMPLES with an electrostatic critical thickness
a = 20, b = 110 J/cm3: kappa_c = 0.283 (MV/cm)/(uC/cm2), d_c = 1.75 nm
c = 220, c6 = 210 J/cm3: kappa_c = 0.277 (MV/cm)/(uC/cm2), d_c = 1.79 nm
NEGLECTED EFFECTS
clamped faces: S = 70 J/cm3 nm2, critical thickness = 0.793 nm
   d =  1.0 nm: largest q = 0.647, mean P = 1.605 uC/cm2
   d =  2.0 nm: largest q = 0.919, mean P = 3.970 uC/cm2
   d =  4.0 nm: largest q = 0.935, mean P = 4.862 uC/cm2
   d = 10.0 nm: largest q = 0.938, mean P = 5.337 uC/cm2
temperature: a(300 K) = -836 J/cm3 for onset 1250 K
   P at 300 K: bulk 4.797, uniform 2 nm film 4.297 uC/cm2
uniform-film field / breakdown field of thin or wide-gap oxides (5.0 MV/cm): 1 nm 0.44, 2 nm 0.26, open 1.35
largest shorted drop (thick film) = 0.318 V; rough gap = 1.5 eV
open-circuit drop reaches the gap at d = 2.22 nm
tunnelling factor, barrier 0.75 eV: 1 nm 1.4e-04, 2 nm 2.0e-08
depolarization energy per area, 2 nm = 6.67 mJ/m2
ALL CHECKS PASSED
```
